\section*{One-Loop Relation Between the Pole and MS-bar Lepton Masses in QED}

\section{Problem}

Take QED of one charged lepton and the photon, with $\hbar=c=1$, masses in MeV and metric $(+,-,-,-)$. Regulate in $d=4-2\epsilon$ dimensions with $d$-dimensional Dirac algebra, in a covariant gauge $\xi$, with bare charge $e_0^2=e^2\tilde\mu^{2\epsilon}$ at leading order and $\tilde\mu^2=\mu^2e^{\gamma}/4\pi$. The $\overline{\rm MS}$ mass $m\equiv m(\mu)$ is defined by counterterms that are pure poles in $\epsilon$, and the pole mass $M$ by the pole of the propagator. (a) Find $M$ in terms of $m(\mu)$ at order $\alpha$, for any $\xi$. (b) Evaluate $M-m(\mu)$ for electron and muon at $\mu=M$, and for the electron at $\mu=M_\mu$. The abbreviations are $a=\alpha/4\pi=e^2/16\pi^2$ and $L=\ln(\mu^2/m^2)$.

\section{First estimate by scaling}

For $m=0$ the one-loop self-energy contains an odd number of $\gamma$ matrices, so it is proportional to $\not p$ and leaves the pole at zero. The shift is therefore proportional to $m$, times a dimensionless integral. The $\overline{\rm MS}$ subtraction removes, roughly, momenta above $\mu$, and the mass cuts off momenta below $m$. Between them the photon propagator scales as $1/k^2$, and so does the part of the fermion propagator left after one power of $m$ (or of $\not p$, which equals $m$ on shell) is taken out; the unit sphere in four dimensions has area $2\pi^2$:
\begin{equation}
e^2\int\frac{d^4k_E}{(2\pi)^4}\frac{1}{k_E^4}=\frac{e^2}{8\pi^2}\ln\frac{\mu}{m}=aL .
\end{equation}
Unit coefficients give $M-m\sim am(1+L)$. With $a=5.81\times10^{-4}$ and $\mu=M$ this is about $3\times10^{-4}$ MeV for the electron ($0.511$ MeV) and $0.06$ MeV for the muon ($105.66$ MeV).

\section{Exact one-loop solution}

\subsection{Pole condition and loop integral}

With $-i\Sigma$ the one-particle irreducible part and $S_0=i/(\not p-m_0)$, the geometric series gives $S^{-1}=S_0^{-1}+i\Sigma=-i(\not p-m_0-\Sigma)$. Write $\Sigma=a[mA(p^2)+\not pB(p^2)]$; inside $\Sigma$, $m_0$ is replaced by $m$ because they differ at order $a$. Rationalizing with $\not p^2=p^2$ puts the pole at $p^2(1-aB)^2=(m_0+amA)^2$, so at first order
\begin{equation}
M=m_0+am\,(A+B)\big|_{p^2=m^2}. \label{pole}
\end{equation}
Two vertices $-ie\gamma^\mu$, the factor $i$ of the fermion propagator and $-i$ of the photon propagator multiply to $-e^2$. This belongs to $-i\Sigma$, hence, with $D=(p-k)^2-m^2$,
\begin{equation}
\Sigma=-ie^2\tilde\mu^{2\epsilon}\!\int\!\frac{d^dk}{(2\pi)^d}\,
\frac{\gamma^\mu(\not p-\not k+m)\gamma^\nu}{k^2D}\Big[g_{\mu\nu}-(1-\xi)\frac{k_\mu k_\nu}{k^2}\Big]. \label{sigma}
\end{equation}
From $\{\gamma^\mu,\gamma^\nu\}=2g^{\mu\nu}$ follow $\gamma^\mu\gamma_\mu=g^\mu{}_\mu=d$, then $\gamma^\mu\not q\gamma_\mu=(2q^\mu-\not q\gamma^\mu)\gamma_\mu=-(d-2)\not q$, and $\not k\not p\not k=2(k\cdot p)\not k-k^2\not p$. The two numerators are
\begin{align}
\gamma^\mu(\not p-\not k+m)\gamma_\mu&=dm-(d-2)(\not p-\not k),\\
\not k(\not p-\not k+m)\not k&=2(k\cdot p)\not k+k^2(m-\not p-\not k).
\end{align}

\subsection{Momentum integrals}

Direct integration over $x$ gives $1/(D_1D_2)=\int_0^1dx\,[(1-x)D_1+xD_2]^{-2}$, and $-\partial/\partial D_1$ of it gives $1/(D_1^2D_2)=\int_0^1dx\,2(1-x)[\dots]^{-3}$. With $D_1=k^2$, $D_2=D$ and $k=l+xp$, completing the square yields
\begin{equation}
(1-x)k^2+xD=l^2-\Delta,\qquad \Delta=xm^2-x(1-x)p^2,
\end{equation}
positive for $p^2\le m^2$, $x>0$, which permits the rotation $l^0=il_4$, $d^dl=i\,d^dl_E$, $l^2=-l_E^2$. The sphere area $2\pi^{d/2}/\Gamma(d/2)$ and the variable $y=l_E^2/\Delta$ turn the radial integral into the Beta function $\int_0^\infty y^{d/2+r-1}(1+y)^{-n}dy$:
\begin{equation}
\int\!\frac{d^dl}{(2\pi)^d}\frac{(l^2)^r}{(l^2-\Delta)^n}
=\frac{i(-1)^{r+n}}{(4\pi)^{d/2}}\frac{\Gamma(\frac d2+r)\Gamma(n-r-\frac d2)}{\Gamma(\frac d2)\Gamma(n)}\Delta^{\frac d2+r-n}.
\end{equation}
In units of $i/(4\pi)^{d/2}$ the cases $(r,n)=(0,2),(1,3),(0,3)$ are $\Gamma(\epsilon)\Delta^{-\epsilon}$, $\frac d4\Gamma(\epsilon)\Delta^{-\epsilon}$ and $-\frac12\epsilon\Gamma(\epsilon)\Delta^{-1-\epsilon}$. The common prefactor is $-ie^2\tilde\mu^{2\epsilon}\cdot i/(4\pi)^{2-\epsilon}=a(e^\gamma\mu^2)^\epsilon$. Define $N=\Gamma(\epsilon)(e^\gamma\mu^2)^\epsilon$.

Terms odd in $l$ vanish. The $g_{\mu\nu}$ numerator becomes $dm-(d-2)(1-x)\not p$, multiplying $\Delta^{-\epsilon}$. In the gauge part, the $k^2$ term cancels one photon denominator and becomes $m-(1+x)\not p$, multiplying $\Delta^{-\epsilon}$. In the remaining term $l^\mu l^\nu\to l^2g^{\mu\nu}/d$ by symmetry, so $2(k\cdot p)\not k\to2\not p\,(l^2/d+x^2p^2)$; with the weight $2(1-x)$ it gives $\not p\,(1-x)[\Delta^{-\epsilon}-2\epsilon x^2p^2\Delta^{-1-\epsilon}]$. Using $-(1+x)+(1-x)=-2x$ and the overall factor $-(1-\xi)$,
\begin{align}
A&=N\,[d-(1-\xi)]\int_0^1dx\,\Delta^{-\epsilon},\label{A}\\
B&=-N\int_0^1dx\Big\{(d-2)(1-x)\Delta^{-\epsilon}-(1-\xi)\big[2x\Delta^{-\epsilon}+2\epsilon(1-x)x^2p^2\Delta^{-1-\epsilon}\big]\Big\}.\label{B}
\end{align}

\subsection{Counterterms}

Since $\Gamma(1+\epsilon)=1-\gamma\epsilon+O(\epsilon^2)$, one has $\Gamma(\epsilon)e^{\gamma\epsilon}=1/\epsilon+O(\epsilon)$. Setting $\epsilon=0$ in the integrands gives the residues $4-(1-\xi)=3+\xi$ for $A$ and $-1+(1-\xi)=-\xi$ for $B$, independent of $p$. With $m_0=(1+\delta_m)m$ and $Z_2=1+\delta_2$, the renormalized inverse propagator is $Z_2[\not p(1-aB)-m(1+\delta_m+aA)]$. Finiteness of the $\not p$ term requires $\delta_2+\xi a/\epsilon=0$, and of the $m$ term $\delta_2+\delta_m+(3+\xi)a/\epsilon=0$. Therefore
\begin{equation}
\delta_2=-\frac{\xi a}{\epsilon},\qquad m_0=m\Big(1-\frac{3a}{\epsilon}\Big). \label{ct}
\end{equation}

\subsection{On-shell value}

At $p^2=m^2$, $\Delta=x^2m^2$. With $\int_0^1x^{-2\epsilon}dx=1/(1-2\epsilon)$ and $\int_0^1x^{1-2\epsilon}dx=1/(2-2\epsilon)$, the gauge part of $A+B$ is $-(1-\xi)Nm^{-2\epsilon}$ times
\begin{equation}
\int_0^1[1-2x-2\epsilon(1-x)]x^{-2\epsilon}dx=\frac{1-2\epsilon}{1-2\epsilon}-\frac{1-\epsilon}{1-\epsilon}=0 ,
\end{equation}
exactly in $d$, so the one-loop pole does not depend on $\xi$. In the rest, $d-(d-2)(1-x)=2+(2-2\epsilon)x$, whose integral against $x^{-2\epsilon}$ is $2/(1-2\epsilon)+1$. Hence
\begin{equation}
A+B=\Gamma(\epsilon)e^{\gamma\epsilon}e^{\epsilon L}\,\frac{3-2\epsilon}{1-2\epsilon}
=\frac1\epsilon(1+\epsilon L)(3+4\epsilon)+O(\epsilon)=\frac3\epsilon+4+3L+O(\epsilon).
\end{equation}
Inserting this and \eqref{ct} into \eqref{pole} cancels $3a/\epsilon$:
\begin{equation}
M=m(\mu)\,[1+a(4+3L)]=m(\mu)\Big[1+\frac\alpha\pi\Big(1+\frac34\ln\frac{\mu^2}{m^2}\Big)\Big]. \label{result}
\end{equation}
As $m\to0$ the shift vanishes like $m\ln m$, as the scaling argument requires.

\subsection{Conditions}

The point $p^2=m^2$ is a branch point, so evaluating $\Sigma$ there instead of at $M^2$ needs a reason. With $\delta=1-p^2/m^2$, $\Delta\approx m^2x(x+\delta)$ at small $x$. The $p^2$ derivatives of the finite parts of \eqref{A} and \eqref{B} contain at worst $\int dx/(x+\delta)$ and $\int x\,dx/(x+\delta)^2$, both growing as $\ln(1/\delta)$. Over $|\delta|\sim a$ the function $A+B$ thus changes by $O(a\ln a)$, and $M/m$ by $O(a^2\ln a)$. For $\delta<0$, $\Delta$ is negative only for $x\lesssim|\delta|$, so the imaginary part of $\Sigma$ is $O(a^2)$. Whether such terms survive is a two-loop question, left open here.

The constant depends on the scheme. In Feynman gauge ($\xi=1$), four-dimensional algebra would give the numerator $4-2(1-x)=2+2x$ and the integral $2/(1-2\epsilon)+1/(1-\epsilon)=3+5\epsilon+\dots$, so $4\to5$ and $1\to5/4$ in \eqref{result}. The residue, and with it the logarithm, is unchanged.

Fixed $e_0$ implies $da/d\ln\mu=-2\epsilon a+O(a^2)$, and fixed $m_0$ implies $\ln m=\ln m_0+3a/\epsilon$. Hence $d\ln m/d\ln\mu=-6a=-3\alpha/2\pi$, which cancels $3a\,\partial L/\partial\ln\mu=6a$: $M$ is independent of $\mu$ at this order. The two masses coincide at $L=-4/3$, that is $\mu=Me^{-2/3}$, and $m(\mu)>M$ below it.

Order $\alpha$ does not decide which mass enters $L$, nor whether $\alpha$ or $\alpha(\mu)$ is used. Let $x_0=a[4+3\ln(\mu^2/M^2)]$. The strict form is $m=M(1-x_0)$. If \eqref{result} is instead solved with $m$ in the logarithm, $L=\ln(\mu^2/M^2)+2x_0$ and $m=M/(1+x_0+6ax_0)=M(1-x_0-6ax_0+x_0^2)$ to second order, so $M-m=Mx_0[1-(x_0-6a)]$. The expansion fails when $\alpha|L|/\pi$ is not small.

The numerical check integrates \eqref{sigma} by radial and angular quadrature in non-integer $d$ without Feynman parameters. It asserts \eqref{A} and \eqref{B}, the residues, the finite part $4+3L$ for $\xi=0,1,3$ and the constant $5$. It also solves the truncated pole equation at $L=-3$, where the root lies below threshold, and asserts that $|(M/m-1)/a-(4+3L)|<60\,a|\ln a|$; for $\xi=1$ this deviation is $1.54\times10^{-2}$, $1.99\times10^{-3}$, $2.45\times10^{-4}$ at $a=10^{-4},10^{-5},10^{-6}$, falling somewhat more slowly than $a$.

\subsection{Electron and muon}

The inputs are $\alpha/\pi=2.322819\times10^{-3}$ and the pole masses $M_e=0.510999$ MeV, $M_\mu=105.6584$ MeV. At $\mu=M$, $x_0=\alpha/\pi$ and
\begin{align}
M_e-m_e(M_e)&=0.510999\times2.322819\times10^{-3}=1.187\times10^{-3}\ \text{MeV}=43.6\ \text{hartree},\\
M_\mu-m_\mu(M_\mu)&=105.6584\times2.322819\times10^{-3}=0.2454\ \text{MeV}=9.02\times10^{3}\ \text{hartree}.
\end{align}
Because the hartree is $\alpha^2M_e$, the electron value is $1/(\pi\alpha)$ hartree. The form $m=M/(1+x_0)$ gives $1.184\times10^{-3}$ and $0.2449$ MeV, lower by $0.23\%$ of $Mx_0$. The form with $m$ in the logarithm gives $1.188\times10^{-3}$ and $0.2457$ MeV, higher by $0.12\%$, as $x_0-6a=-2a$ predicts. These spreads only compare rearrangements of the one-loop formula. They neither measure nor bound the neglected order, which also contains new two-loop terms. The masses coincide at $\mu/M=0.513$, that is $0.262$ MeV and $54.2$ MeV.

For the electron at $\mu=M_\mu$, $\ln(\mu^2/M_e^2)=10.6632$ and $1+\frac34\times10.6632=8.9974$, so $x_0=2.322819\times10^{-3}\times8.9974=2.0899\times10^{-2}$ and
\begin{equation}
M_e-m_e(M_\mu)=0.510999\times2.0899\times10^{-2}=1.07\times10^{-2}\ \text{MeV}\approx390\ \text{hartree}.
\end{equation}
The other two forms give $1.046\times10^{-2}$ and $1.050\times10^{-2}$ MeV, lower by $2.0\%$ and $1.7\%$ of $Mx_0$, so the three forms put $m_e(M_\mu)$ at $0.5003$ to $0.5005$ MeV.

At a common $\mu$ the $\ln\mu^2$ terms of $m_i=M_i(1-x_{0,i})$ cancel in the ratio, leaving $x_{0,e}-x_{0,\mu}=3a\ln(M_\mu^2/M_e^2)$:
\begin{equation}
\frac{m_\mu}{m_e}=\frac{M_\mu}{M_e}\Big[1+\frac{3\alpha}{2\pi}\ln\frac{M_\mu}{M_e}\Big]=206.768\,(1+3.4842\times10^{-3}\times5.3316)=210.6 .
\end{equation}
The form $M/(1+x_0)$ gives $210.60$ at $\mu=M_\mu$ and $210.57$ at $10M_\mu$; the program asserts that at both scales the departure from the first-order ratio scales as $\alpha^2$, so this drift is second order. Neglected terms of size $206.8\times(1.86\times10^{-2})^2\approx0.07$ leave the last digit of $210.6$ uncertain.

Vacuum polarization, weak and hadronic terms are absent at this order of the model. For $\mu=M_\mu$, electron loops in the photon line span momenta from $M_e$ to $M_\mu$. The scaling argument above suggests a relative correction to $M-m$ governed by $(\alpha/\pi)\ln(M_\mu^2/M_e^2)=2.5\times10^{-2}$, with a coefficient not computed here. The muon difference should then be read as $0.245$ MeV with the last digit uncertain.

\section{Comparison}

The estimate $am(1+L)$ has the proportionality to $m$ and the form of \eqref{result}; its positive sign for $\mu\ge m$ was assumed with the unit coefficients, not derived. It is low by a factor $4$ at $\mu=M$ and by a factor $3$ in the logarithm. The factor $3$ is Dirac algebra that power counting omits: in Feynman gauge the scalar numerator $4m$ contributes $4L$ and the $\not p$ numerator $-2(1-x)$ averages to $-L$. Other gauges give $(3+\xi)-\xi$.

The constant is of another kind. In Feynman gauge it splits as $6$ from $A$, since $(4-2\epsilon)/(1-2\epsilon)=4+6\epsilon+\dots$, and $-2$ from $B$, and it becomes $5$ when the algebra is changed. Writing $4+3L=3\ln(\mu^2e^{4/3}/m^2)$ shows that it amounts to the precise ratio of the effective upper and lower limits of the logarithmic integral, $e^{2/3}\mu/m$ instead of $\mu/m$. The estimate fixes each limit only up to a factor of order one, so both the subtraction near $\mu$ and the momenta of order $m$ can contribute to the constant. The estimate accordingly misses the zero of $M-m$, placing it at $L=-1$ instead of $-4/3$, and has the wrong sign between these values.

\section*{Numbers as computed}
\begin{verbatim}
quadrature, on shell, xi=1, L=0 (dimensionless):
 residues A, B, sum = 4.00000, -1.00000, 3.00000
 finite A, B, sum = 6.00000, -2.00000, 4.00000
 finite A, B, sum with 4-dim algebra = 8.00000, -3.00000, 5.00000
 dln m/dln mu per a: from pole -6.00000, from finite part -6.00000
root test L=-3, |(M/m-1)/a-(4+3L)| at a=1e-4,1e-5,1e-6:
 xi=0: 2.08e-02, 2.76e-03, 3.45e-04
 xi=1: 1.54e-02, 1.99e-03, 2.45e-04
 xi=2: 9.93e-03, 1.22e-03, 1.45e-04
alpha = 0.0072973526, 1/alpha = 137.035999
alpha/pi = 2.322819e-03, a = 5.807049e-04, 3 alpha/(2 pi) = 3.484229e-03
M_e = 0.510998951 MeV, M_mu = 105.6583755 MeV, hartree = 2.7211386e-05 MeV
electron, mu=M_e:
 L = 0.00000, 1+3L/4 = 1.00000, x = 2.322819e-03, x from quadrature = 2.322819e-03
 M - m = M x = 1.186958e-03 MeV = 43.6199 hartree
 m = M(1-x) = 0.509812 MeV
 M - m for m=M/(1+x): 1.184208e-03 MeV; with m in the log: 1.188334e-03 MeV
 relative spread of these two from M x: 2.32e-03, 1.16e-03
muon, mu=M_mu:
 L = 0.00000, 1+3L/4 = 1.00000, x = 2.322819e-03, x from quadrature = 2.322819e-03
 M - m = M x = 2.454253e-01 MeV = 9019.21 hartree
 m = M(1-x) = 105.413 MeV
 M - m for m=M/(1+x): 2.448566e-01 MeV; with m in the log: 2.457097e-01 MeV
 relative spread of these two from M x: 2.32e-03, 1.16e-03
electron, mu=M_mu:
 L = 10.66320, 1+3L/4 = 8.99740, x = 2.089933e-02, x from quadrature = 2.089933e-02
 M - m = M x = 1.067954e-02 MeV = 392.466 hartree
 m = M(1-x) = 0.5003194 MeV
 M - m for m=M/(1+x): 1.046091e-02 MeV; with m in the log: 1.049636e-02 MeV
 relative spread of these two from M x: 2.05e-02, 1.72e-02
1/(pi alpha) = 43.6199 hartree
m(mu)=M at mu/M = 0.513417: electron 0.262356 MeV, muon 54.2468 MeV
pole ratio M_mu/M_e = 206.76828, ln ratio = 5.33160
relative shift (3 alpha/2 pi) ln ratio = 1.85765e-02, MS-bar ratio = 210.6093
ratio from m=M/(1+x): 210.6004 at mu=M_mu, 210.5700 at mu=10 M_mu
size parameter (alpha/pi) ln(M_mu^2/M_e^2) = 2.477e-02
\end{verbatim}
